# Uniaxial Index Change of a Zincblende Crystal in a [111] Field: test program

```python
# RESULT UNDER TEST
# A field E along [111] in a zincblende crystal (index n, coefficient r41)
# makes it uniaxial about [111]. For light polarized along / across the field
#   dn_par = -n^3 r41 E/sqrt(3),   dn_perp = +n^3 r41 E/(2 sqrt(3)).
# eta = impermeability = inverse relative permittivity; s = r41 E/sqrt(3).
# Material numbers are rough typical values for GaAs.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy, airye

wavelength = 1550e-9       # m
n = 3.4
r41 = 1.4e-12              # m/V
field = 1.0e7              # V/m, equal to 0.1 MV/cm
thickness = 1.0e-6         # m
identity = np.eye(3)
axis = np.ones(3) / np.sqrt(3)
across = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)
across2 = np.cross(axis, across)

# --- Tensor form from the crystal symmetry alone ---
# Td = signed permutations of the cube axes with an even number of minus signs.
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            group.append(np.diag(signs) @ identity[list(perm)])
assert len(group) == 24
rng = np.random.default_rng(3)
raw = rng.normal(size=(3, 3, 3))
raw = raw + raw.transpose(1, 0, 2)


def group_average(operations):
    return sum(np.einsum('ai,bj,ck,ijk->abc', g, g, g, raw)
               for g in operations) / len(operations)


average = group_average(group)
assert abs(average[0, 1, 2]) > 1e-3
pockels = average / average[0, 1, 2]
for i, j, k in itertools.product(range(3), repeat=3):
    expected = 1.0 if len({i, j, k}) == 3 else 0.0
    assert abs(pockels[i, j, k] - expected) < 1e-10
# A crystal with inversion symmetry has no linear effect.
assert np.max(np.abs(group_average(group + [-g for g in group]))) < 1e-12


def delta_eta(field_vector):
    return r41 * np.einsum('ijk,k->ij', pockels, field_vector)


def wave_indices(field_vector, direction):
    """Two plane-wave indices from Maxwell's equations, in rising order."""
    eps = np.linalg.inv(identity / n**2 + delta_eta(field_vector))
    eps = (eps + eps.T) / 2
    projector = identity - np.outer(direction, direction)
    inverse_squares = eigh(projector, eps, eigvals_only=True)
    return np.sort(inverse_squares[1:] ** -0.5)


# --- Eigenvalues and axis of the impermeability change ---
s = r41 * field / np.sqrt(3)
values, vectors = np.linalg.eigh(delta_eta(field * axis))
assert np.allclose(values / s, [-1, -1, 2], atol=1e-9)
assert abs(abs(vectors[:, 2] @ axis) - 1) < 1e-10

# --- Indices seen by real plane waves ---
n_par, n_perp = wave_indices(field * axis, across)
dn_par, dn_perp = n_par - n, n_perp - n
formula_par = -n**3 * r41 * field / np.sqrt(3)
formula_perp = n**3 * r41 * field / (2 * np.sqrt(3))
assert abs(dn_par / formula_par - 1) < 1e-3    # second order is of order 1e-4
assert abs(dn_perp / formula_perp - 1) < 1e-3
ratio = dn_par / dn_perp
ratio_departure = ratio / -2 - 1
assert abs(ratio_departure / (-9 * n**2 * s / 4) - 1) < 1e-2
along = wave_indices(field * axis, axis)
assert np.allclose(along, n_perp, rtol=0, atol=1e-11)
for angle in (0.3, 0.8, 1.3):
    u = np.cos(angle) * axis + np.sin(angle) * across2
    extra = (np.cos(angle)**2 / n_perp**2 + np.sin(angle)**2 / n_par**2)**-0.5
    assert np.allclose(wave_indices(field * axis, u), [extra, n_perp],
                       rtol=0, atol=1e-11)
# Reversed field: the index along the axis is now the larger one.
reverse = wave_indices(-field * axis, across)
assert abs((reverse[1] - n) / -formula_par - 1) < 1e-3
assert abs((reverse[0] - n) / -formula_perp - 1) < 1e-3

# --- Which field directions give a uniaxial crystal ---
a, b, c, L = sp.symbols('a b c L', real=True)
matrix = sp.Matrix([[0, c, b], [c, 0, a], [b, a, 0]])
polynomial = sp.expand((L * sp.eye(3) - matrix).det())
square = a**2 + b**2 + c**2
assert sp.expand(polynomial - (L**3 - square * L - 2*a*b*c)) == 0
assert sp.expand(sp.discriminant(polynomial, L)
                 - 4 * (square**3 - 27 * a**2 * b**2 * c**2)) == 0
cube_values = np.linalg.eigvalsh(delta_eta(np.array([0, 0, field])))
cube_values = cube_values / (r41 * field)
assert np.allclose(cube_values, [-1, 0, 1], atol=1e-9)

# --- Birefringence and half-wave length ---
birefringence = n_perp - n_par
formula_biref = np.sqrt(3) / 2 * n**3 * r41 * field
assert abs(birefringence / formula_biref - 1) < 1e-3
half_wave = wavelength / (np.sqrt(3) * n**3 * r41 * field)
phase = 2 * np.pi * half_wave * birefringence / wavelength
assert abs(phase / np.pi - 1) < 1e-3
voltage = field * thickness


# --- Neglected: field tilted away from [111] ---
def perpendicular_split(tilt, azimuth):
    side = np.cos(azimuth) * across + np.sin(azimuth) * across2
    e = field * (np.cos(tilt) * axis + np.sin(tilt) * side)
    w = np.linalg.eigvalsh(delta_eta(e))
    return n**3 / 2 * (w[1] - w[0])


for azimuth in (0.0, 0.7, np.pi / 2):
    small = np.radians(0.1)
    predicted = 2 * np.sqrt(2) / 3 * small * formula_biref
    assert abs(perpendicular_split(small, azimuth) / predicted - 1) < 5e-3
tilt_split = perpendicular_split(np.radians(1.0), 0.0)

# --- Neglected: band-edge part of the quadratic effect (Franz-Keldysh) ---
# Parabolic bands: eps2 = A sqrt(E-gap)/E^2 for heavy and light holes.
# theta = electro-optic energy, theta^3 = (e F hbar)^2/(2 mu). Energies in J.
gap = 1.42 * const.e
kane_energy = 25.0 * const.e
mass_electron, mass_heavy, mass_light = 0.067, 0.50, 0.08
photon = const.h * const.c / wavelength


def band_parameters(hole_mass):
    mu = const.m_e * mass_electron * hole_mass / (mass_electron + hole_mass)
    theta = ((const.e * field * const.hbar)**2 / (2 * mu))**(1 / 3)
    strength = (const.e**2 * const.hbar**2 / (const.epsilon_0 * const.m_e**2)
                * const.m_e * kane_energy / 6 / (2 * np.pi)
                * (2 * mu / const.hbar**2)**1.5)
    return theta, strength


def delta_eps_airy(hole_mass):
    theta, strength = band_parameters(hole_mass)

    def shift(energy):
        y = energy / theta
        ai, aip, bi, bip = airye(y)     # scale factors cancel in the products
        return np.pi * (aip * bip - y * ai * bi) + np.sqrt(y)

    total = shift(gap - photon) + shift(gap + photon) - 2 * shift(gap)
    return strength * np.sqrt(theta) * total / photon**2


def delta_eps_dispersion(hole_mass):
    """Same quantity by a Kramers-Kronig integral over the absorption change."""
    theta, strength = band_parameters(hole_mass)

    def kernel(energy):
        return 1 / (energy * (energy**2 - photon**2))

    t = np.linspace(0, 20, 400001)
    ai, aip, _, _ = airy(-t**2)
    above = np.pi * (aip**2 + t**2 * ai**2) - t
    integral = simpson(above * kernel(gap + theta * t**2) * 2 * t, x=t)
    y = np.linspace(0, 8, 20001)
    ai, aip, _, _ = airy(y)
    below = np.pi * (aip**2 - y * ai**2)
    integral += simpson(below * kernel(gap - theta * y), x=y)
    return 2 / np.pi * strength * theta**1.5 * integral


eps_change = 0.0
for hole in (mass_heavy, mass_light):
    value = delta_eps_airy(hole)
    assert abs(delta_eps_dispersion(hole) / value - 1) < 1e-2
    eps_change += value
dn_quadratic = eps_change / (2 * n)
ratio_quadratic = (dn_par + dn_quadratic) / (dn_perp + dn_quadratic)

# --- Neglected: static TE-TM splitting of a slab guide ---
n_clad = 3.3
k0 = 2 * np.pi / wavelength


def slab_index(polarization):
    v = k0 * thickness / 2 * np.sqrt(n**2 - n_clad**2)
    factor = 1.0 if polarization == 'TE' else (n / n_clad)**2
    root = brentq(lambda u: u * np.sin(u)
                  - factor * np.sqrt(v**2 - u**2) * np.cos(u),
                  1e-9, min(v, np.pi / 2), xtol=1e-14)
    return np.sqrt(n**2 - (2 * root / (k0 * thickness))**2)


def slab_index_grid(polarization):
    """Finite differences for the guided wave; layer edges lie on nodes."""
    cells, h = 1000, 0.01e-6
    centre = (np.arange(cells) + 0.5 - cells / 2) * h
    n2 = np.where(np.abs(centre) < thickness / 2, n**2, n_clad**2)
    one = np.ones(cells)
    if polarization == 'TE':
        p, q, w = one, k0**2 * n2, one
    else:
        p, q, w = 1 / n2, k0**2 * one, 1 / n2
    q, w = (q[1:] + q[:-1]) / 2, (w[1:] + w[:-1]) / 2
    diagonal = ((p[1:] + p[:-1]) / h**2 - q) / w
    off = -p[1:-1] / h**2 / np.sqrt(w[1:] * w[:-1])
    lowest = eigh_tridiagonal(diagonal, off, eigvals_only=True,
                              select='i', select_range=(0, 0))[0]
    return np.sqrt(-lowest) / k0


slab_split = slab_index('TE') - slab_index('TM')
grid_split = slab_index_grid('TE') - slab_index_grid('TM')
assert abs(grid_split / slab_split - 1) < 2e-2

# --- Neglected: temperature drift and breakdown ---
dn_dT = 2e-4               # 1/K, rough
breakdown = 4e7            # V/m, rough
assert field < breakdown

print("INPUTS (rough GaAs values)")
print(f"wavelength = {wavelength*1e9:.0f} nm")
print(f"index n = {n:.2f}")
print(f"r41 = {r41*1e12:.2f} pm/V")
print(f"field E = {field*1e-8:.2f} MV/cm = {field*1e-6:.1f} V/um")
print(f"layer thickness = {thickness*1e6:.1f} um")
print("MAIN RESULTS")
print(f"s = r41 E/sqrt(3) = {s:.4e}")
print("eigenvalues of eta change, in s: "
      + ", ".join(f"{x:.4f}" for x in values / s))
print(f"n^3 = {n**3:.3f}")
print(f"dn_par, formula = {formula_par:.4e}")
print(f"dn_par, Maxwell = {dn_par:.4e}")
print(f"dn_perp, formula = {formula_perp:.4e}")
print(f"dn_perp, Maxwell = {dn_perp:.4e}")
print(f"ratio dn_par/dn_perp, Maxwell = {ratio:.5f}")
print(f"n_perp - n_par, formula = {formula_biref:.4e}")
print(f"n_perp - n_par, Maxwell = {birefringence:.4e}")
print(f"index split, light along [111] = {abs(along[1]-along[0]):.0e}")
print(f"voltage across the layer = {voltage:.1f} V")
print(f"half-wave length = {half_wave*1e3:.3f} mm")
print(f"voltage times length = {voltage*half_wave*1e3:.2f} V mm")
print("field on [001], eta change in r41 E: "
      + ", ".join(f"{x:.3f}" for x in np.round(cube_values, 9) + 0.0))
print("NEGLECTED EFFECTS")
print(f"relative second-order change of ratio = {ratio_departure:.2e}")
print(f"band gap = {gap/const.e:.2f} eV (rough)")
print(f"photon energy = {photon/const.e:.3f} eV")
print(f"Kane energy = {kane_energy/const.e:.0f} eV (rough)")
print(f"electron mass = {mass_electron:.3f} m_e (rough)")
print(f"heavy, light hole mass = {mass_heavy:.2f}, "
      f"{mass_light:.2f} m_e (rough)")
print(f"Franz-Keldysh index change = {dn_quadratic:.2e}")
print(f"its size against dn_perp = {100*dn_quadratic/dn_perp:.1f} %")
print(f"ratio with it included = {ratio_quadratic:.3f}")
print(f"1 degree tilt: split across axis = {tilt_split:.2e}")
print(f"that split / birefringence = {100*tilt_split/birefringence:.2f} %")
print(f"slab cladding index = {n_clad:.2f}")
print(f"static slab TE-TM split = {slab_split:.2e}")
print(f"slab split / field birefringence = {slab_split/birefringence:.2f}")
print(f"dn/dT = {dn_dT:.1e} per K (rough)")
print(f"warming that equals dn_perp = {dn_perp/dn_dT:.2f} K")
print(f"breakdown field = {breakdown*1e-8:.1f} MV/cm (rough)")
print(f"breakdown field / E = {breakdown/field:.1f}")
print("all tests passed")
```

Running it gives:

```
INPUTS (rough GaAs values)
wavelength = 1550 nm
index n = 3.40
r41 = 1.40 pm/V
field E = 0.10 MV/cm = 10.0 V/um
layer thickness = 1.0 um
MAIN RESULTS
s = r41 E/sqrt(3) = 8.0829e-06
eigenvalues of eta change, in s: -1.0000, -1.0000, 2.0000
n^3 = 39.304
dn_par, formula = -3.1769e-04
dn_par, Maxwell = -3.1765e-04
dn_perp, formula = 1.5885e-04
dn_perp, Maxwell = 1.5886e-04
ratio dn_par/dn_perp, Maxwell = -1.99958
n_perp - n_par, formula = 4.7654e-04
n_perp - n_par, Maxwell = 4.7650e-04
index split, light along [111] = 0e+00
voltage across the layer = 10.0 V
half-wave length = 1.626 mm
voltage times length = 16.26 V mm
field on [001], eta change in r41 E: -1.000, 0.000, 1.000
NEGLECTED EFFECTS
relative second-order change of ratio = -2.10e-04
band gap = 1.42 eV (rough)
photon energy = 0.800 eV
Kane energy = 25 eV (rough)
electron mass = 0.067 m_e (rough)
heavy, light hole mass = 0.50, 0.08 m_e (rough)
Franz-Keldysh index change = 3.81e-06
its size against dn_perp = 2.4 %
ratio with it included = -1.929
1 degree tilt: split across axis = 7.84e-06
that split / birefringence = 1.65 %
slab cladding index = 3.30
static slab TE-TM split = 1.12e-03
slab split / field birefringence = 2.36
dn/dT = 2.0e-04 per K (rough)
warming that equals dn_perp = 0.79 K
breakdown field = 0.4 MV/cm (rough)
breakdown field / E = 4.0
all tests passed
```
